**Three-centre terms on a chain of Gaussian wells**

For orbitals $e^{-\alpha r^2}$ and wells $-V_0e^{-\beta r^2}$ at spacing $a$, the three-centre to two-centre ratio in the nearest-neighbour potential element is $\rho=\sum_{m\ge1}e^{-\gamma a^2m(m+1)}$, with $\gamma=2\alpha\beta/(2\alpha+\beta)$. The program asserts that the closed-form overlap, potential and kinetic integrals agree with three-dimensional grid calculations, including unequal exponents and an off-axis well. It also asserts the ten-percent threshold of $\rho$ for two parameter sets, the second-neighbour ratio, and the variational optimum of $\alpha$. The orthogonalized hopping $t_1$ and its three-centre part are checked at $a=3$ bohr against matrix orthogonalization of a 41-site open segment. A further assertion confirms, at 2.6 bohr, that three-centre terms of farther neighbours reduce the share due to first neighbours alone. For $\alpha=0.25$ and $\beta=0.5$ bohr$^{-2}$ and $V_0=\sqrt2$ hartree, the output gives $\rho=0.1$ at 2.15 bohr and a ten-percent share of $t_1$ at 2.28 bohr. The overlap of 0.56 and the low barrier of 0.092 hartree at 2.15 bohr show that the chain is not in the tight-binding regime there.

## Program and output

```python
"""
Result under test: for orbitals exp(-alpha r^2) and wells -V0 exp(-beta r^2)
on a chain of spacing a, the three-centre / two-centre ratio of the
nearest-neighbour potential integral is
    rho = sum_{m>=1} exp(-gamma a^2 m(m+1)),
    gamma = 2 alpha beta / (2 alpha + beta),
so rho < 0.1 beyond a_c = sqrt(x_c/gamma), with x_c a universal number.
The three-centre share of the orthogonalized hopping t1 is found as well.
Hartree atomic units: lengths in bohr, energies in hartree.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
alpha, beta, V0 = 0.25, 0.5, np.sqrt(2.0)
WELLS = np.arange(-40, 41)


# ---------- closed-form integrals: orbital 1 at z=0, orbital 2 at z=R ----------
def overlap(e1, e2, R):
    return (2*np.sqrt(e1*e2)/(e1 + e2))**1.5 * np.exp(-e1*e2/(e1 + e2)*R**2)


def kinetic(e1, e2, R):
    mu = e1*e2/(e1 + e2)
    return mu*(3 - 2*mu*R**2)*overlap(e1, e2, R)


def well_integral(e1, e2, R, C, b=beta, depth=V0, off_axis=0.0):
    p = e1 + e2
    d2 = (e2*R/p - C)**2 + off_axis**2
    return -depth*overlap(e1, e2, R)*(p/(p + b))**1.5*np.exp(-p*b/(p + b)*d2)


def gamma_of(al, be):
    return 2*al*be/(2*al + be)


def rho(x):
    m = np.arange(1, 40)
    return np.sum(np.exp(-x*m*(m + 1)))


# ---------- direct three-dimensional quadrature ----------
npts, step = 60, 0.4
axis = (np.arange(npts) - npts//2)*step
X, Y, Z = np.meshgrid(axis, axis, axis, indexing="ij")
cell = step**3


def orbital(e, z0):
    return (2*e/np.pi)**0.75*np.exp(-e*(X**2 + Y**2 + (Z - z0)**2))


def grid_well(product, z0, b, depth, x0=0.0):
    potential = -depth*np.exp(-b*((X - x0)**2 + Y**2 + (Z - z0)**2))
    return np.sum(product*potential)*cell


for e1, e2, R, C, off in [(0.25, 0.25, 3.0, 3.0, 0.0),
                          (0.25, 0.25, 3.0, 6.0, 0.0),
                          (0.3, 0.7, 2.2, -1.1, 0.9)]:
    f1, f2 = orbital(e1, -R/2), orbital(e2, R/2)
    assert abs(np.sum(f1*f2)*cell - overlap(e1, e2, R)) < 1e-7
    numeric = grid_well(f1*f2, C - R/2, beta, V0, off)
    assert abs(numeric - well_integral(e1, e2, R, C, off_axis=off)) < 1e-7
    freq = 2*np.pi*np.fft.fftfreq(npts, step)
    k2 = (freq[:, None, None]**2 + freq[None, :, None]**2
          + freq[None, None, :]**2)
    t_f2 = np.fft.ifftn(0.5*k2*np.fft.fftn(f2)).real
    assert abs(np.sum(f1*t_f2)*cell - kinetic(e1, e2, R)) < 1e-6


def grid_ratio(al, be, a):
    """Three-centre over two-centre sum, from explicit wells on the grid."""
    product = orbital(al, -a/2)*orbital(al, a/2)
    vals = {n: grid_well(product, (n - 0.5)*a, be, 1.0) for n in range(-3, 5)}
    two = vals[0] + vals[1]
    return (sum(vals.values()) - two)/two


# ---------- threshold of the potential integrals ----------
gamma = gamma_of(alpha, beta)
kappa = (2*alpha/(2*alpha + beta))**1.5
x_c = brentq(lambda x: rho(x) - 0.1, 0.3, 4)
x_total = brentq(lambda x: rho(x) - 1/9, 0.3, 4)
a_c, a_total = np.sqrt(x_c/gamma), np.sqrt(x_total/gamma)
for al, be in [(alpha, beta), (0.6, 0.3)]:
    threshold = np.sqrt(x_c/gamma_of(al, be))
    assert abs(grid_ratio(al, be, threshold) - 0.1) < 1e-6
    assert grid_ratio(al, be, 0.98*threshold) > 0.1
    assert grid_ratio(al, be, 1.02*threshold) < 0.1

# second neighbours: the well between them against their own two wells
a_ex = 3.0
pair = orbital(alpha, -a_ex)*orbital(alpha, a_ex)
middle = grid_well(pair, 0.0, beta, V0)
own = grid_well(pair, -a_ex, beta, V0) + grid_well(pair, a_ex, beta, V0)
second_ratio = np.exp(gamma*a_ex**2)/2
assert abs(middle/own - second_ratio) < 1e-4*second_ratio


# ---------- single well: quality of the Gaussian orbital ----------
def atom_energy(e):
    return kinetic(e, e, 0.0) + well_integral(e, e, 0.0, 0.0)


best = minimize_scalar(atom_energy, bounds=(0.1, 0.8), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x - alpha) < 1e-4
dr = 0.01
r = dr*np.arange(1, 4001)
radial_energy = eigh_tridiagonal(1/dr**2 - V0*np.exp(-beta*r**2),
                                 np.full(len(r) - 1, -0.5/dr**2),
                                 select="i", select_range=(0, 0))[0][0]
assert radial_energy < atom_energy(alpha)


# ---------- orthogonalized hopping ----------
NMAX = 12
theta = 2*np.pi*np.arange(400)/400
COS = np.cos(np.outer(np.arange(NMAX + 1), theta))
WEIGHT = np.where(np.arange(NMAX + 1) == 0, 1.0, 2.0)


def chain_elements(a):
    """Overlap, full Hamiltonian and its three-centre part, by neighbour n."""
    s, h, three = (np.zeros(NMAX + 1) for _ in range(3))
    for n in range(NMAX + 1):
        w = well_integral(alpha, alpha, n*a, WELLS*a)
        s[n] = overlap(alpha, alpha, n*a)
        h[n] = kinetic(alpha, alpha, n*a) + w.sum()
        if n > 0:
            three[n] = w[(WELLS != 0) & (WELLS != n)].sum()
    return s, h, three


def hopping(a):
    """t1, its three-centre part, and that of first neighbours alone."""
    s, h, three = chain_elements(a)
    first = np.where(np.arange(NMAX + 1) == 1, three, 0.0)
    s_k = (WEIGHT*s) @ COS
    return [np.mean(((WEIGHT*v) @ COS)/s_k*COS[1]) for v in (h, three, first)]


# independent road: symmetric orthogonalization of an open chain segment
s, h, three = chain_elements(a_ex)
nsite = 41
dist = np.abs(np.subtract.outer(np.arange(nsite), np.arange(nsite)))
inside = dist <= NMAX
s_mat = np.where(inside, s[np.minimum(dist, NMAX)], 0.0)
ev, vec = np.linalg.eigh(s_mat)
s_inv_half = (vec/np.sqrt(ev)) @ vec.T
for values, target in zip((h, three), hopping(a_ex)):
    mat = np.where(inside, values[np.minimum(dist, NMAX)], 0.0)
    assert abs((s_inv_half @ mat @ s_inv_half)[20, 21] - target) < 1e-7


def share(a, which):
    t = hopping(a)
    return t[which]/t[0]


def last_crossing(which):
    grid = np.arange(2.0, 8.0, 0.02)
    above = [i for i, a in enumerate(grid) if abs(share(a, which)) > 0.1]
    assert above and above[-1] < len(grid) - 1
    i = above[-1]
    return brentq(lambda a: abs(share(a, which)) - 0.1, grid[i], grid[i + 1])


a_hop, a_first = last_crossing(1), last_crossing(2)
# at 2.6 bohr second-neighbour three-centre terms partly cancel the
# first-neighbour ones
assert abs(share(2.6, 1)) < abs(share(2.6, 2))


# ---------- band edges with one and with five s Gaussians per site ----------
def band_energy(exponents, a, phase):
    size = len(exponents)
    sm, hm = np.zeros((size, size)), np.zeros((size, size))
    for i, e1 in enumerate(exponents):
        for j, e2 in enumerate(exponents):
            for n in range(-14, 15):
                c = np.cos(phase*n)
                sm[i, j] += c*overlap(e1, e2, n*a)
                hm[i, j] += c*(kinetic(e1, e2, n*a)
                               + well_integral(e1, e2, n*a, WELLS*a).sum())
    sm, hm = (sm + sm.T)/2, (hm + hm.T)/2
    val, v = np.linalg.eigh(sm)
    keep = val > 1e-8
    trans = v[:, keep]/np.sqrt(val[keep])
    return eigh(trans.T @ hm @ trans, eigvals_only=True)[0]


many = [0.12, 0.25, 0.5, 1.0, 2.0]
edges = {}
for a in (a_c, 4.0):
    for phase in (0.0, np.pi):
        one, five = band_energy([alpha], a, phase), band_energy(many, a, phase)
        assert five < one + 1e-6
        edges[a, phase] = (one, five)


def axis_potential(z, a):
    return -V0*np.sum(np.exp(-beta*(z - WELLS*a)**2))


barrier = axis_potential(a_c/2, a_c) - axis_potential(0.0, a_c)

# ---------- output ----------
print(f"alpha = {alpha} bohr^-2, beta = {beta} bohr^-2, V0 = {V0:.5f} hartree")
print(f"gamma = {gamma:.4f} bohr^-2, kappa = {kappa:.5f}")
print(f"V0*kappa = {V0*kappa:.5f} hartree")
print(f"one well, Gaussian energy  = {atom_energy(alpha):.5f} hartree")
print(f"one well, radial numerical = {radial_energy:.5f} hartree")
print(f"variational optimum alpha  = {best.x:.5f} bohr^-2")
print(f"Integrals at a = {a_ex} bohr:")
print(f"  overlap S = {overlap(alpha, alpha, a_ex):.5f}")
print(f"  kinetic T01 = {kinetic(alpha, alpha, a_ex):.6f} hartree")
for n, name in [(1, "two-centre, each"), (2, "three-centre, nearest, each"),
                (3, "three-centre, next, each")]:
    w = well_integral(alpha, alpha, a_ex, n*a_ex)
    print(f"  {name} = {w:.4e} hartree")
print(f"  ratio rho = {rho(gamma*a_ex**2):.5f}")
print(f"  second neighbours: middle well = {middle:.4e} hartree")
print(f"  second neighbours: own two wells = {own:.4e} hartree")
print(f"  second neighbours: middle/own = {second_ratio:.4f}")
print(f"x_c (rho = 0.1) = {x_c:.5f}; leading (ln 10)/2 = {np.log(10)/2:.5f}")
print(f"q at threshold = {np.exp(-2*x_c):.5f}")
print(f"a_c = {a_c:.4f} bohr = {a_c*BOHR_ANGSTROM:.4f} angstrom")
print(f"x (rho = 1/9) = {x_total:.5f}, spacing = {a_total:.4f} bohr")
print(f"overlap at a_c = {overlap(alpha, alpha, a_c):.4f}")
print(f"on-axis barrier at a_c = {barrier:.4f} hartree")
print("a (bohr), rho, t1 (hartree), share all 3c, share first-neighbour 3c:")
for a in (2.0, a_c, 2.6, 3.0, 4.0):
    print(f"  {a:.4f}  {rho(gamma*a*a):.5f}  {hopping(a)[0]:.5f}"
          f"  {share(a, 1):+.5f}  {share(a, 2):+.5f}")
print(f"last 10% spacing of t1, all three-centre = {a_hop:.4f} bohr"
      f" = {a_hop*BOHR_ANGSTROM:.4f} angstrom")
print(f"last 10% spacing of t1, first-neighbour only = {a_first:.4f} bohr")
t_hop = hopping(a_hop)[0]
print(f"t1 at the all-terms threshold = {t_hop:.5f} hartree"
      f" = {t_hop*HARTREE_EV:.3f} eV")
print("Band edges (hartree), one Gaussian / five Gaussians per site:")
for (a, phase), (one, five) in edges.items():
    print(f"  a = {a:.4f} bohr, ka/pi = {phase/np.pi:.0f}:"
          f" {one:.5f} / {five:.5f}")
for a in (a_c, 4.0):
    w1, w5 = (edges[a, np.pi][i] - edges[a, 0.0][i] for i in (0, 1))
    print(f"  edge difference at a = {a:.4f} bohr: {w1:.5f} / {w5:.5f}")
print("all good")
```

Output:

```
alpha = 0.25 bohr^-2, beta = 0.5 bohr^-2, V0 = 1.41421 hartree
gamma = 0.2500 bohr^-2, kappa = 0.35355
V0*kappa = 0.50000 hartree
one well, Gaussian energy  = -0.12500 hartree
one well, radial numerical = -0.15449 hartree
variational optimum alpha  = 0.25000 bohr^-2
Integrals at a = 3.0 bohr:
  overlap S = 0.32465
  kinetic T01 = 0.030436 hartree
  two-centre, each = -9.2491e-02 hartree
  three-centre, nearest, each = -1.0275e-03 hartree
  three-centre, next, each = -1.2680e-07 hartree
  ratio rho = 0.01111
  second neighbours: middle well = -5.5545e-03 hartree
  second neighbours: own two wells = -1.1709e-03 hartree
  second neighbours: middle/own = 4.7439
x_c (rho = 0.1) = 1.15618; leading (ln 10)/2 = 1.15129
q at threshold = 0.09903
a_c = 2.1505 bohr = 1.1380 angstrom
x (rho = 1/9) = 1.10461, spacing = 2.1020 bohr
overlap at a_c = 0.5610
on-axis barrier at a_c = 0.0924 hartree
a (bohr), rho, t1 (hartree), share all 3c, share first-neighbour 3c:
  2.0000  0.13782  -0.25864  +0.56265  +2.01865
  2.1505  0.10000  -0.22513  +0.21866  +0.92885
  2.6000  0.03409  -0.15446  +0.01740  +0.13075
  3.0000  0.01111  -0.11226  +0.00111  +0.02657
  4.0000  0.00034  -0.04998  -0.00014  +0.00035
last 10% spacing of t1, all three-centre = 2.2849 bohr = 1.2091 angstrom
last 10% spacing of t1, first-neighbour only = 2.6666 bohr
t1 at the all-terms threshold = -0.20024 hartree = -5.449 eV
Band edges (hartree), one Gaussian / five Gaussians per site:
  a = 2.1505 bohr, ka/pi = 0: -0.57421 / -0.62501
  a = 2.1505 bohr, ka/pi = 1: 0.48131 / 0.42645
  a = 4.0000 bohr, ka/pi = 0: -0.21882 / -0.23834
  a = 4.0000 bohr, ka/pi = 1: -0.01550 / -0.03870
  edge difference at a = 2.1505 bohr: 1.05552 / 1.05146
  edge difference at a = 4.0000 bohr: 0.20332 / 0.19963
all good
```
